# Effective Diffusivity of a Voxelised Preform from Pore-Confined Random Walks: a program that tests the result

```python
"""
Result under test: for a voxelised porous preform,
    D_eff = eps_c * D_w
D_eff : steady diffusive flux per total area / gradient of pore-gas concentration
eps_c : porosity of the connected pore space (dead ends included)
D_w   : long-time diffusivity of walkers confined to that pore space
D0    : diffusivity in open gas; one walk step lasts a^2/(6 D0), a = voxel edge
Walk rule ("blind"): choose one of 6 neighbours, stay in place if it is solid.
Lattice work uses a = 1 and one step = 1, so D0 = 1/6.  Axis 0 (x) is the
through-thickness direction.  Physical lengths of the preform are in um.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad, dblquad
from scipy.sparse.csgraph import connected_components


def adjacency(bonds, count):
    i = np.concatenate([b[0] for b in bonds])
    j = np.concatenate([b[1] for b in bonds])
    half = sparse.coo_matrix((np.ones(i.size), (i, j)), shape=(count, count)).tocsr()
    return (half + half.T).tocsr()


def pore_graph(pore):
    """Open bonds along each axis of the periodic cell, and their adjacency."""
    count = int(pore.sum())
    index = np.full(pore.shape, -1)
    index[pore] = np.arange(count)
    bonds = []
    for axis in range(3):
        following = np.roll(index, -1, axis)
        is_open = (index >= 0) & (following >= 0)
        bonds.append((index[is_open], following[is_open]))
    return bonds, adjacency(bonds, count)


def degrees(links):
    return np.asarray(links.sum(axis=1)).ravel()


def largest_component(pore):
    links = pore_graph(pore)[1]
    label = connected_components(links, directed=False)[1]
    kept = np.zeros_like(pore)
    kept[pore] = label == np.bincount(label).argmax()
    return kept


def conjugate_gradient(matrix, rhs, tolerance=1e-8):
    x = np.zeros_like(rhs)
    residual = rhs.copy()
    direction = residual.copy()
    rr = residual @ residual
    goal = tolerance**2 * rr
    for _ in range(6000):
        if rr <= goal:
            return x
        image = matrix @ direction
        step = rr / (direction @ image)
        x += step * direction
        residual -= step * image
        new = residual @ residual
        direction = residual + (new / rr) * direction
        rr = new
    raise AssertionError("conjugate gradient did not converge")


def laplace_flux(pore, axis=0):
    """D_eff/D0 from the steady flux under a unit mean gradient, periodic cell."""
    bonds, links = pore_graph(pore)
    count = links.shape[0]
    i, j = bonds[axis]
    source = (np.bincount(i, minlength=count) - np.bincount(j, minlength=count)).astype(float)
    chi = conjugate_gradient(sparse.diags(degrees(links)) - links, source)
    gradient = 1 + chi[j] - chi[i]
    length = pore.shape[axis]
    plane = np.bincount(np.nonzero(pore)[axis][i], weights=gradient, minlength=length)
    plane /= pore.size / length
    assert np.ptp(plane) < 1e-5      # same flux through every plane
    return plane.mean()


def slab_resistance(pore, periods):
    """Resistance (voxel lengths / D0) of stacked cells between two reservoirs."""
    slab = np.tile(pore, (periods, 1, 1))
    bonds = pore_graph(slab)[0]
    x = np.nonzero(slab)[0]
    last = slab.shape[0] - 1
    i, j = bonds[0]
    inside = x[i] < last
    bonds[0] = (i[inside], j[inside])
    links = adjacency(bonds, x.size)
    inlet = (x == 0).astype(float)
    outlet = (x == last).astype(float)
    matrix = sparse.diags(degrees(links) + inlet + outlet) - links
    conc = conjugate_gradient(matrix, inlet)
    return slab[0].size / np.sum(inlet * (1 - conc))


def moment_walk(pore, steps, open_only=False):
    """Noise-free ensemble of walks: (growth of <X^2> per step)/(2 D0), each step."""
    bonds, links = pore_graph(pore)
    deg = degrees(links)
    rate = 1 / deg if open_only else np.full(deg.size, 1 / 6)
    i, j = bonds[0]
    sign = np.concatenate([np.ones(i.size), -np.ones(i.size)])
    signed = sparse.coo_matrix((sign, (np.concatenate([i, j]), np.concatenate([j, i]))),
                               shape=links.shape).tocsr()
    jump = (sparse.diags(rate) @ signed).tocsr()
    move_t = (sparse.diags(rate) @ links + sparse.diags(1 - rate * deg)).T.tocsr()
    weight = (1 / rate) / np.sum(1 / rate)          # stationary distribution
    assert np.allclose(move_t @ weight, weight, atol=1e-14)
    drift = degrees(jump)
    square = weight @ degrees(abs(jump))
    feed = jump.T @ weight
    first = np.zeros(deg.size)                      # <X ; walker at site>
    growth = np.empty(steps)
    for t in range(steps):
        growth[t] = square + 2 * first @ drift
        first = move_t @ first + feed
    return 3 * growth


def long_time(series):
    return series[-2:].mean()        # pair average removes even/odd alternation


def monte_carlo(pore, walkers, window, windows, seed):
    """Displacements along x in successive windows, shape (windows, walkers)."""
    rng = np.random.default_rng(seed)
    bonds = pore_graph(pore)[0]
    count = int(pore.sum())
    target = np.repeat(np.arange(count)[:, None], 6, axis=1)
    shift = np.zeros((count, 6), dtype=np.int64)
    for axis, (i, j) in enumerate(bonds):
        target[i, 2 * axis] = j
        target[j, 2 * axis + 1] = i
    shift[bonds[0][0], 0] = 1
    shift[bonds[0][1], 1] = -1
    target = (6 * target).ravel()
    shift = shift.ravel()
    place = 6 * rng.integers(0, count, walkers)
    record = np.zeros((windows, walkers), dtype=np.int64)
    for k in range(windows):
        for _ in range(window):
            key = place + rng.integers(0, 6, walkers, dtype=np.uint8)
            record[k] += shift.take(key)
            place = target.take(key)
    return record.astype(float)


BOX, RADIUS, FIBRES = 64.0, 7.0, 8      # um, um, fibres per direction


def preform(n, radius=RADIUS, seed=1):
    """Pore mask: overlapping fibres along y and along z, periodic cell."""
    centres = np.random.default_rng(seed).random((2, FIBRES, 2)) * BOX
    grid = (np.arange(n) + 0.5) * BOX / n
    discs = np.zeros((2, n, n), dtype=bool)
    for group in range(2):
        for centre in centres[group]:
            d = np.abs(grid[:, None] - centre)
            d = np.minimum(d, BOX - d)
            discs[group] |= d[:, 0][:, None]**2 + d[:, 1][None, :]**2 < radius**2
    return ~(discs[0][:, None, :] | discs[1][:, :, None])


def wall_area(pore, edge):
    """Wall area per total volume; pi/4 suits whole round fibres, roughly overlapping ones."""
    faces = 6 * pore.sum() - degrees(pore_graph(pore)[1]).sum()
    return np.pi / 4 * faces / (pore.size * edge)


# ---- dead-end pocket: straight channel of 6 voxels with a 3-voxel side pocket
pocket = np.zeros((6, 6, 6), dtype=bool)
pocket[:, 2, 2] = True
pocket[0, 2, 3:6] = True
pocket_walk = long_time(moment_walk(pocket, 3000))
pocket_flux = laplace_flux(pocket)
assert abs(pocket_walk - 6 / 9) < 1e-8
assert abs(pocket_flux - 1 / 36) < 1e-8
assert abs(pocket.mean() * pocket_walk - pocket_flux) < 1e-8
print(f"pocket cell: porosity {pocket.mean():.5f}, D_w/D0 {pocket_walk:.5f}")
print(f"pocket cell: Laplace D_eff/D0 {pocket_flux:.5f}")

# ---- random voxels with closed pores
rough = np.random.default_rng(5).random((12, 12, 12)) < 0.40
rough_conn = largest_component(rough)
rough_flux = laplace_flux(rough)
walk_all = long_time(moment_walk(rough, 8000))
walk_conn = long_time(moment_walk(rough_conn, 8000))
walk_open = long_time(moment_walk(rough_conn, 8000, open_only=True))
mean_open = degrees(pore_graph(rough_conn)[1]).mean()
assert rough_conn.sum() < rough.sum() and rough_flux > 1e-3
assert abs(rough_conn.mean() * walk_conn / rough_flux - 1) < 1e-5
assert abs(rough.mean() * walk_all / rough_flux - 1) < 1e-5
assert abs(walk_open / walk_conn * mean_open / 6 - 1) < 1e-5
print(f"random cell: porosity total {rough.mean():.4f}, connected {rough_conn.mean():.4f}")
print(f"random cell: D_w/D0 connected {walk_conn:.5f}, all pores {walk_all:.5f}")
print(f"random cell: connected product {rough_conn.mean() * walk_conn:.6f}")
print(f"random cell: Laplace D_eff/D0 {rough_flux:.6f}")
print(f"random cell: mixed product (total x connected D_w) {rough.mean() * walk_conn:.6f}")
print(f"random cell: open-neighbour rule D/D0 {walk_open:.5f}, mean open nbrs {mean_open:.3f}")

# ---- voxel method against the dilute square array of impermeable cylinders
side, fraction = 96, 0.20
g = np.arange(side) + 0.5 - side / 2
disc = g[:, None]**2 + g[None, :]**2 < fraction * side**2 / np.pi
array_flux = laplace_flux(np.repeat(~disc[:, :, None], 3, axis=2))
array_theory = (1 - fraction) / (1 + fraction)
assert abs(array_flux / array_theory - 1) < 0.02   # staircase wall, radius 24 voxels
print(f"cylinder array: voxel {array_flux:.4f}, formula {array_theory:.4f}")

# ---- the preform: walk, moments, Laplace flux
n = 32
edge = BOX / n
all_pores = preform(n)
pores = largest_component(all_pores)
eps_c = pores.mean()
flux = laplace_flux(pores)
assert abs(laplace_flux(all_pores) / flux - 1) < 1e-5   # the rest carries no x flux
series = moment_walk(pores, 4000)
exact_walk = long_time(series)
assert abs(eps_c * exact_walk / flux - 1) < 1e-5

walkers, window, windows = 30000, 600, 10
b = monte_carlo(pores, walkers, window, windows, seed=11)
scale = 3 / window
per_walker = scale * ((b**2).mean(axis=0) + 2 * (b[:-1] * b[1:]).mean(axis=0))
mc_walk = per_walker.mean()
mc_error = per_walker.std(ddof=1) / np.sqrt(walkers)
plain = scale * (b**2).mean(axis=0)
plain_error = plain.std(ddof=1) / np.sqrt(walkers)
plain_exact = series[:window].mean()
slope_exact = series[window:2 * window].mean()
assert mc_error / mc_walk < 0.01
assert abs(plain.mean() - plain_exact) < 4 * plain_error
assert abs(eps_c * mc_walk - flux) < 4 * eps_c * mc_error

r1, r2, r3 = (slab_resistance(pores, m) for m in (1, 2, 3))
slab_flux = n / (r3 - r2)
assert abs(slab_flux / flux - 1) < 1e-4

print(f"preform: cell {BOX:.0f} um, fibre diameter {2 * RADIUS:.0f} um, voxel {edge:.0f} um")
print(f"preform: fibres per direction {FIBRES}, pore voxels {pores.sum()}")
print(f"preform: porosity total {all_pores.mean():.5f}, connected {eps_c:.5f}")
for t in (1, 10, 100, 600, 4000):
    print(f"  D(t)/D0 at step {t}: {series[t - 1]:.5f}")
print(f"walkers {walkers}, window {window} steps, windows {windows}")
print(f"Monte Carlo D_w/D0 {mc_walk:.4f} +- {mc_error:.4f}")
print(f"noise-free D_w/D0 {exact_walk:.5f}, same slope at this lag {slope_exact:.5f}")
print(f"plain <X^2>/(2t D0), one window: MC {plain.mean():.4f}, exact {plain_exact:.4f}")
print(f"eps_c x Monte Carlo D_w/D0 {eps_c * mc_walk:.4f} +- {eps_c * mc_error:.4f}")
print(f"Laplace D_eff/D0, periodic cell {flux:.5f}")
print(f"Laplace D_eff/D0, added slab period {slab_flux:.5f}")
print(f"Laplace D_eff/D0, single slab with contacts {(n + 1) / r1:.5f}")
print(f"tortuosity factor D0/D_w {1 / exact_walk:.4f}")

# ---- size of the geometric approximations
lateral = [laplace_flux(all_pores, axis) for axis in (1, 2)]
coarse = laplace_flux(preform(16))
fine_pores = largest_component(preform(64))
fine = laplace_flux(fine_pores)
coated_pores = largest_component(preform(64, RADIUS + 1))
coated = laplace_flux(coated_pores)
others = np.array([laplace_flux(preform(n, seed=s)) for s in range(2, 8)])
print(f"D_eff/D0 along y {lateral[0]:.4f}, along z {lateral[1]:.4f}")
print(f"D_eff/D0 with voxel 4, 2, 1 um: {coarse:.4f}, {flux:.4f}, {fine:.4f}")
print(f"{others.size} other cells: mean {others.mean():.4f}, st. dev. {others.std(ddof=1):.4f}")
print(f"1 um coating: porosity {fine_pores.mean():.4f} -> {coated_pores.mean():.4f}")
print(f"1 um coating: D_eff/D0 {fine:.4f} -> {coated:.4f}")

# wall area against the loss of porosity when every fibre thickens
area_check = (preform(128, RADIUS - 1).mean() - preform(128, RADIUS + 1).mean()) / 2
area_all = wall_area(preform(64), BOX / 64)
assert abs(area_all / area_check - 1) < 0.10   # few voxels per fibre radius
area = wall_area(fine_pores, BOX / 64)         # 1/um
pore_size = 4 * fine_pores.mean() / area       # um
print(f"wall area {area:.4f} 1/um (all pores {area_all:.4f}, from porosity {area_check:.4f})")

# ---- process numbers (rough): Ti tetraisopropoxide in nitrogen, TiO2 deposit
temperature, pressure, D0 = 500.0, 760.0, 0.15          # K, Torr, cm2/s
molar_mass, surface_rate, half = 284.0, 0.01, 0.1       # g/mol, cm/s, cm
vapour_fraction, extra_moles = 1e-3, 5                  # 1 vapour -> 6 gas molecules
mass = molar_mass * 1e-3 / constants.N_A
speed = 100 * np.sqrt(8 * constants.k * temperature / (np.pi * mass))   # cm/s

# mean speed by integrating the Maxwell distribution
unit = 100 * np.sqrt(2 * constants.k * temperature / mass)
speed_check = unit * quad(lambda s: 4 / np.sqrt(np.pi) * s**3 * np.exp(-s * s), 0, 12)[0]
assert abs(speed_check / speed - 1) < 1e-8


# Knudsen diffusivity of a tube of unit diameter from cosine-law wall flights
def flight_average(value):
    def integrand(alpha, theta):
        return value(alpha, theta) * np.sin(theta)**2 * np.cos(alpha) / np.pi
    return dblquad(integrand, 0, np.pi, -np.pi / 2, np.pi / 2)[0]


path = flight_average(lambda a, t: np.cos(a) / np.sin(t))
axial = flight_average(lambda a, t: (np.cos(a) * np.cos(t) / np.sin(t))**2)
assert abs(axial / (2 * path) - 1 / 3) < 1e-6
knudsen = pore_size * 1e-4 * speed / 3                  # cm2/s

D_eff = fine * D0
thiele = half * np.sqrt(surface_rate * area * 1e4 / D_eff)
middle, effectiveness = 1 / np.cosh(thiele), np.tanh(thiele) / thiele
# finite differences: surface concentration 1, mirror plane at the middle
m = 400
matrix = (np.diag(np.full(m, 2 + (thiele / m)**2)) - np.diag(np.ones(m - 1), 1)
          - np.diag(np.ones(m - 1), -1))
matrix[-1, -2] = -2
rhs = np.zeros(m)
rhs[0] = 1
profile = np.concatenate([[1.0], np.linalg.solve(matrix, rhs)])
assert abs(profile[-1] - middle) < 1e-4
assert abs((profile.sum() - (profile[0] + profile[-1]) / 2) / m - effectiveness) < 1e-4

print(f"inputs: {temperature:.0f} K, {pressure:.0f} Torr, D0 {D0:.2f} cm2/s")
print(f"inputs: molar mass {molar_mass:.0f} g/mol, vapour fraction {vapour_fraction:.3f}")
print(f"inputs: surface rate {surface_rate:.2f} cm/s, half thickness {10 * half:.0f} mm")
print(f"walk time step {(edge * 1e-4)**2 / (6 * D0) * 1e9:.1f} ns")
print(f"D_eff from walk, 2 um voxels {eps_c * mc_walk * D0:.4f} cm2/s")
print(f"D_eff from Laplace, 1 um voxels {D_eff:.4f} cm2/s")
print(f"Thiele modulus {thiele:.3f}, effectiveness {effectiveness:.3f}")
print(f"mid-plane / surface concentration {middle:.3f}")
print(f"pore size 4 eps/S {pore_size:.1f} um, mean speed {speed / 100:.0f} m/s")
print(f"Knudsen diffusivity, tube estimate {knudsen:.2f} cm2/s, D0/D_K {100 * D0 / knudsen:.2f} %")
print(f"gas expansion lowers flux by about {100 * extra_moles * vapour_fraction:.2f} %")
print(f"pore-scale depletion k d/D0 {surface_rate * pore_size * 1e-4 / D0:.1e}")
print("done: every assertion held")
```

Running it gives:

```
pocket cell: porosity 0.04167, D_w/D0 0.66667
pocket cell: Laplace D_eff/D0 0.02778
random cell: porosity total 0.4016, connected 0.3675
random cell: D_w/D0 connected 0.07538, all pores 0.06897
random cell: connected product 0.027699
random cell: Laplace D_eff/D0 0.027699
random cell: mixed product (total x connected D_w) 0.030273
random cell: open-neighbour rule D/D0 0.17837, mean open nbrs 2.535
cylinder array: voxel 0.6608, formula 0.6667
preform: cell 64 um, fibre diameter 14 um, voxel 2 um
preform: fibres per direction 8, pore voxels 17905
preform: porosity total 0.54767, connected 0.54642
  D(t)/D0 at step 1: 0.89277
  D(t)/D0 at step 10: 0.74865
  D(t)/D0 at step 100: 0.54473
  D(t)/D0 at step 600: 0.47794
  D(t)/D0 at step 4000: 0.47133
walkers 30000, window 600 steps, windows 10
Monte Carlo D_w/D0 0.4750 +- 0.0025
noise-free D_w/D0 0.47133, same slope at this lag 0.47410
plain <X^2>/(2t D0), one window: MC 0.5136, exact 0.5164
eps_c x Monte Carlo D_w/D0 0.2596 +- 0.0013
Laplace D_eff/D0, periodic cell 0.25754
Laplace D_eff/D0, added slab period 0.25754
Laplace D_eff/D0, single slab with contacts 0.27005
tortuosity factor D0/D_w 2.1216
D_eff/D0 along y 0.3407, along z 0.3433
D_eff/D0 with voxel 4, 2, 1 um: 0.2257, 0.2575, 0.2769
6 other cells: mean 0.2338, st. dev. 0.0217
1 um coating: porosity 0.5441 -> 0.4464
1 um coating: D_eff/D0 0.2769 -> 0.1966
wall area 0.0954 1/um (all pores 0.0954, from porosity 0.0969)
inputs: 500 K, 760 Torr, D0 0.15 cm2/s
inputs: molar mass 284 g/mol, vapour fraction 0.001
inputs: surface rate 0.01 cm/s, half thickness 1 mm
walk time step 44.4 ns
D_eff from walk, 2 um voxels 0.0389 cm2/s
D_eff from Laplace, 1 um voxels 0.0415 cm2/s
Thiele modulus 1.516, effectiveness 0.599
mid-plane / surface concentration 0.419
pore size 4 eps/S 22.8 um, mean speed 193 m/s
Knudsen diffusivity, tube estimate 14.68 cm2/s, D0/D_K 1.02 %
gas expansion lowers flux by about 0.50 %
pore-scale depletion k d/D0 1.5e-04
done: every assertion held
```
